Linear Field Lowering of the Bond-Breaking Barrier in the Thermochemical Model

**What symmetry and dimensions fix**

A weak bond in an insulator, such as the Si–Si bond left by an oxygen vacancy in SiO₂, breaks when thermal motion carries it over a barrier B₀. An applied field E changes this barrier. The lowest-order change is linear in E and must be an energy, so its coefficient is a charge times a length: a dipole. The barrier is a scalar and the field a vector, so the dipole must enter through a scalar product:

B(E) = B₀ − g p·E + O(E²).

Here p is a dipole belonging to the directed path from the intact to the broken bond, and g is a pure number. If the surroundings of the bond have cubic symmetry, they single out no axis, and g is a number rather than a tensor. In a linear dielectric it can depend on the relative permittivity k, with g = 1 when k = 1.

A linear term needs a directed path. If a bond can break equally well along p and along −p, reversing the field exchanges the two paths, and the total rate is even in E. At high field the favoured path dominates, and its barrier is the one treated here.

Symmetry leaves two questions: which dipole is p, and what is g? McPherson's thermochemical model takes the Lorentz value g = (k+2)/3. The result to be derived, for a field along p, is

B(E) = B₀ − p(k+2)E/3 + O(E²), with p = μ_s − μ_w. (1)

μ_w and μ_s are the components along the field of the bond's own dipole in the well (bond intact) and at the saddle (top of the barrier). Dipoles point from negative to positive charge. E is the macroscopic field, voltage divided by thickness. SI units are used in the formulas.

**First derivation: the bond in its local field**

Let x be the coordinate along which the bond breaks, V(x) its energy without applied field, and μ(x) its dipole. Let F be the field that the applied voltage produces at the bond, including the contribution of the polarized surroundings. The bond's dipole also polarizes the surroundings, and they return a reaction field rμ, with r a constant in linear response. Raising the dipole by dμ therefore changes the energy by −(F + rμ)dμ. Integration gives −Fμ − rμ²/2. The second term does not depend on the applied field and belongs to V(x). What remains is

U(x,F) = V(x) − Fμ(x).

The coupling carries no factor one half, because F is present independently of μ.

The well x_w and the saddle x_s are stationary points and move with F. At either of them,

dU/dF = (∂U/∂x)(dx/dF) + ∂U/∂F = 0 − μ.

The first term vanishes because ∂U/∂x = 0 there. The barrier is the difference of the two energies, so

dB/dF = −(μ_s − μ_w) = −p. (2)

The coefficient is thus the change of dipole between well and saddle. A bond with a large static dipole that stays the same up to the saddle has no linear field effect.

The next order shows how far the line can be trusted. Differentiating −μ once more gives −μ′ dx/dF. The stationarity condition V′ = Fμ′, differentiated at F = 0, gives V″ dx/dF = μ′. Each stationary energy therefore has the second derivative −μ′²/V″. At the saddle V″ is negative, and subtraction gives

d²B/dF² = μ′_w²/V″_w + μ′_s²/|V″_s|. (3)

For a single coordinate both terms are non-negative: the barrier falls more slowly than the initial line.

Equations (2) and (3) were tested with V = B₀(3s² − 2s³), B₀ = 2 eV, and the curved dipole μ = 1.5 + 5s + 2s² in e·Å. The well is at s = 0 and the saddle at s = 1. The dipole difference is 7 e·Å, and a numerical search for the barrier gave the slope −7.0000 e·Å. The static well dipole of 1.5 e·Å does not give this slope. For the curvature, |V″| = 6B₀ = 12 eV at both points and μ′ is 5 and 9 e·Å, so (3) gives (25 + 81)/12 = 8.833 eV/(V/Å)². The search gave the same value.

Now F must be expressed through E. Cut an imaginary sphere of radius R around the bond site, large compared with the atomic spacing. Matter outside it is treated as a continuum with uniform polarization P along E; matter inside is treated as separate dipoles.

The outer matter ends at the sphere, where its outward normal points to the centre. At polar angle θ from P, the bound surface charge is σ = −P cosθ. A surface element there contributes −σ cosθ/(4πε₀R²) per unit area to the field component along P at the centre. Hence

F_sphere = ∫₀^π [P cos²θ/(4πε₀R²)] 2πR² sinθ dθ
= (P/2ε₀)(2/3) = P/(3ε₀).

For the inner matter, let each site carry the same dipole d along z, as in the undisturbed host. This assumes that the bond site responds to the field like a host site; otherwise its neighbours would be polarized differently. Its field at the centre has the z component

d(3z² − r²)/(4πε₀r⁵).

On a cubic site the sums of x²/r⁵, y²/r⁵ and z²/r⁵ over the sphere are equal, so each is one third of the sum of 1/r³. The sum of (3z² − r²)/r⁵ is then zero. This leaves

F = E + P/(3ε₀).

In a linear dielectric P = ε₀(k−1)E, and so

F = E[1 + (k−1)/3] = (k+2)E/3. (4)

Inserting (4) into (2) gives (1). The static k is the proper choice for a steady field, because the field has already displaced the surrounding ions before the bond moves. The derivation also lets the ions follow the bond during the move, through the reaction field contained in V(x). If they lag behind, both the barrier and its slope can differ.

**Second derivation: the charge that flows in the circuit**

The same result follows without asking what force acts on the bond. Take a film of area A and thickness L between two plates at voltage V_a. Let 𝓕 be the free energy of the film at temperature T and plate charge Q, with the bond held at a stationary point and everything else relaxed. Then d𝓕 = V_a dQ at constant T. At fixed voltage the source also does work, and the relevant potential is G = 𝓕 − QV_a, with

dG = V_a dQ − Q dV_a − V_a dQ = −Q dV_a.

The barrier at fixed voltage is B = G_s − G_w, so

dB/dV_a = −(Q_s − Q_w). (5)

The slope of the barrier is fixed by the charge that passes through the circuit when the bond goes from well to saddle. To first order in the field, this charge is needed at V_a = 0, with the plates short-circuited.

To find it, model the film as a cubic lattice with n sites per unit volume, each with polarizability α, so that a local field F induces the dipole αF. Add a dipole p at one site. The response is linear, so the charge from many such sites is the sum of their separate charges. Nor does it matter how deep the site lies, apart from surface layers: a sheet of dipoles makes a potential step that does not depend on its position, and the plates must cancel that step. The charge due to one site can therefore be found by adding p to every site and dividing by the number of sites, nAL.

With p on every site and shorted plates, the macroscopic field is zero, and the local field is P/(3ε₀). Each site has the total dipole p + αF, so

P = n[p + αP/(3ε₀)], P = np/[1 − nα/(3ε₀)]. (6)

The denominator follows from the permittivity. Without added dipoles but with a field E, P = nαF = nα(k+2)E/3. Setting this equal to ε₀(k−1)E gives the Clausius–Mossotti relation,

nα/(3ε₀) = (k−1)/(k+2).

Hence 1 − nα/(3ε₀) = 3/(k+2), and (6) becomes

P = np(k+2)/3.

With zero macroscopic field the plate charge is PA. Per site it is

Q_s − Q_w = PA/(nAL) = p(k+2)/(3L).

Inserting this into (5), with V_a = EL, gives dB/dE = L dB/dV_a = −p(k+2)/3, which is (1) again. The circuit registers more than p per site because, with the macroscopic field held at zero by the plates, the local field P/(3ε₀) in (6) induces a further dipole on every site. These induced dipoles also draw charge.

Both routes were tested by explicit dipole sums over a slab of 41 layers of a simple cubic lattice, with α set by the Clausius–Mossotti relation for k = 3.9. At the middle layer the sums returned k = 3.90001 and a local-field factor of 1.96667, against (3.9+2)/3 = 1.9667. With the plates shorted and a unit dipole added to each site of the middle layer, the circuit registered 1.9614 per added dipole, 0.3% below the formula. The shortfall comes from the two surface layers, which have fewer neighbours: in relative terms it is about 0.11/N for N layers, and it vanishes when the image dipoles in plates half a spacing beyond the surface layers are included.

**What each derivation assumes**

Both derivations of (1) assume linear dielectric response, a bond on a site of cubic symmetry where the near field cancels, and a first-order expansion in the field. Cubic symmetry alone does not ensure the cancellation. If polarizable atoms sit between the cubic sites, as bridging oxygens do, those along the field and those across it carry different dipoles, and a near field remains. The two derivations differ in what they ask of the material.

The first needs a bond with a dipole μ(x) of its own, distinct from its surroundings, and a value for the field at its site. It does not need the surroundings to consist of identical point dipoles, provided that the near field cancels. It gives the curvature (3) directly and shows where another local field would enter.

The second needs no local force. Equation (5) holds for any stationary well and saddle, whatever the structure. The lattice model enters only in evaluating the charge, where the bond site is taken to be as polarizable as a host site. This route also settles a question of counting. Suppose p_c is the dipole change of the whole sample, computed at zero macroscopic field with all surroundings relaxed. Then the charge is p_c/L, and

dB/dE = −p_c.

The Lorentz factor is already contained in p_c and must not be applied again. In (1), p is the bare change at the bond.

The weak common point is the site. A vacancy removes matter, and the neighbourhood of a broken bond need not be cubic. An oxygen site in SiO₂ lies on a Si–O–Si bridge and is not cubic, so for the vacancy (k+2)/3 is a model value, not a derived one. Consider a different site model, an empty spherical cavity of radius R in a continuum. With the field along z, take the potential inside as −ar cosθ and outside as −Er cosθ + bR³cosθ/r². Continuity of the potential at r = R gives a + b = E. Continuity of the normal displacement gives a = k(E + 2b). Eliminating b,

a = 3kE − 2ka, a = 3kE/(2k+1).

For k = 3.9 the factor is 1.330 instead of 1.967. This is a continuum value; removing the polarizability of one site of the simple cubic dipole lattice gives about 1.55. As k grows, the cavity factor tends to 3/2, while the Lorentz factor grows as k/3. The choice of site model therefore matters more in a high-permittivity oxide than in SiO₂.

A milder departure is a lattice whose layer spacing along the field is stretched by 10%. Explicit sums give F = E + 0.2391 P/ε₀ instead of E + 0.3333 P/ε₀. At the same k the factor is 1 + 0.2391 × 2.9 = 1.693. Departures need not lower the factor. In a point-dipole lattice with polarizable atoms only at the midpoints of the cube edges, adjusted to k = 3.9, it is 2.8 at the cube corners, and at the bridging sites 2.55 for a field along the bridge and 1.80 across it.

**From barrier to lifetime**

If breakdown is limited by breaking such bonds, the lifetime in this model is t = t₀ exp(B/k_BT). With t₀ independent of field,

γ = −∂ln t/∂E = p(k+2)/(3k_BT). (7)

The logarithm of the lifetime falls linearly with field, and the slope is inversely proportional to temperature. The linear barrier reaches zero at

E₀ = 3B₀/[p(k+2)].

This is an extrapolated field. Bonds break thermally well below it.

The assumption about t₀ can be examined for the landscape V = B₀(3s² − 2s³) with a dipole linear in s. Let f = pF be the work done by the local field between the zero-field well and saddle. The stationary points obey 6B₀s(1−s) = f, so

s = (1 ∓ q)/2, q = [1 − 2f/(3B₀)]^(1/2).

They are a distance q apart. The barrier is the integral of the slope between them:

B = 6B₀ ∫(s−s_w)(s_s−s)ds = 6B₀ q³/6 = B₀q³. (8)

For strongly damped motion, the mean passage time contains one Gaussian integral over the well and one over the saddle. Each is proportional to |U″|^(−1/2). Here |U″| = 6B₀q at both points, so the prefactor varies as 1/q and

ln t = B/k_BT − ln q + constant.

At f = 0, dB/df = −1 and d(−ln q)/df = 1/(3B₀). Therefore

−k_BT d(ln t)/df = 1 − k_BT/(3B₀).

For B₀ = 2 eV and k_BT = 0.03257 eV this is 0.9946. A first-passage time computed by quadrature for the same landscape gave 0.9945. At low field, the field dependence of the prefactor thus changes γ by about half a percent. Relative to the local slope q, the correction is k_BT/(3B₀q³), which reaches 1.4% at the field of the example below.

**Example: an SiO₂ film**

Take k = 3.9, p = 7 e·Å, B₀ = 2 eV, a thickness of 8 nm, a field of 10 MV/cm (8 V across the film) and 378 K. These are illustrative values. What a fit to lifetimes determines is the product p(k+2)/3, here 13.8 e·Å; effective dipoles quoted from such fits multiply the oxide field and already contain the local-field factor.

The Lorentz factor is 5.9/3 = 1.967, and the local field is 19.67 MV/cm, or 0.1967 V/Å. The barrier is lowered by

7 e·Å × 0.1967 V/Å = 1.377 eV,

which leaves 0.623 eV. The acceleration parameter is

γ = 7 × 1.967 × 0.01 eV/(MV/cm) / 0.03257 eV = 4.23 cm/MV.

Each additional 1 MV/cm shortens the lifetime by exp(4.226) ≈ 68. The linear barrier would vanish at 14.5 MV/cm. Without the Lorentz factor γ would be 2.15 cm/MV, and with the cavity factor 2.86 cm/MV. A value of p deduced from a measured γ thus depends directly on the assumed local field.

**How far the line holds**

At 10 MV/cm the work of 1.377 eV is not small compared with B₀. For the cubic landscape, (8) gives a barrier of 0.796 eV against 0.623 eV from the line. With the same prefactor, the lifetime is longer by exp(0.173/0.03257) ≈ 200. Since dB/df = −q, the local slope is 0.736 of its zero-field value.

Expanding (8) gives

B = B₀ − f + f²/(6B₀) + …

The quadratic term changes the lifetime by a factor e when f = (6B₀k_BT)^(1/2) = 0.63 eV, which corresponds to about 4.5 MV/cm. In this landscape the line drawn from zero field is accurate for lifetimes only well below that. Over a narrow range at higher field, ln t may still look straight, but its slope then measures qp instead of p. Because B₀q³ is convex in f, a tangent drawn at high field and extended to low field underestimates the barrier there. For a bond aligned with the field in this landscape, such an extrapolation is pessimistic about lifetime, if the mechanism and the prefactor stay the same.

Random bond directions have a smaller effect on the slope. For a linear barrier, the rate averaged over all directions is proportional to

½∫₋₁¹ exp(yc)dc = sinh(y)/y, y = f/k_BT,

where c is the cosine of the angle between p and the field. Its logarithmic slope is coth y − 1/y. At y = 42.3 this is 0.976, so γ falls by 2.4%. The average rate itself is lower than that of an aligned bond by a factor of about 2y ≈ 85. For y ≪ 1 the slope tends to y/3. The average rate then has no linear term, as the opening symmetry argument requires when all directions are equally likely.

The bond's polarizability may also change between well and saddle. The resulting term quadratic in the local field is small: for an increase of 1 Å³ it lowers the barrier by 1.3 meV, about 0.1% of the linear work. A more polarizable bond also responds more strongly to the reaction field of its own dipole. That part is linear in the applied field and can be much larger; here it is taken to be included in an effective p.

**Beside real films**

The permittivity is that of SiO₂, and 10 MV/cm is a severe field, close to the rough breakdown strength of good oxide films. Field-accelerated tests of thick oxides give a γ of roughly a few cm/MV. The dipole is the doubtful parameter: 7 e·Å amounts to moving four elementary charges by 1.75 Å, which is large for one bond. It is best read as an effective value that gives γ the right size, not as a computed property of the vacancy. The example also says nothing reliable about absolute lifetimes. With an attempt rate of 10¹³ per second, a typical size for atomic vibrations, a barrier of 0.623 eV at 378 K would be crossed in about 20 µs, and the 0.796 eV of the cubic landscape in about 4 ms. With these parameter values and the Lorentz factor, the breaking of one such bond therefore cannot by itself set the lifetime of a film that survives for seconds or longer at this field. This conclusion depends on the site model: with the cavity factor the linear barrier would be 1.07 eV, and the time about 20 s.

Real films also break the assumption that the field acts alone, because electrons tunnel through them. For an electron barrier φ = 3.1 eV and a tunnelling mass m = 0.42 electron masses, both rough, the barrier is triangular and the tunnel distance is d = φ/(eE) = 3.10 nm. The tunnelling exponent is

S = (2/ħ)∫₀^d [2mφ(1 − x/d)]^(1/2)dx = 4d(2mφ)^(1/2)/(3ħ) = 24.2.

With this semiclassical transmission and a zero-temperature electron supply, the current density comes out near 4 × 10⁻³ A/cm², or some 200 electrons per nm² each second. Only the order of magnitude is meaningful, because the rough φ and m enter through an exponential. Some of these electrons may create damage by releasing energy, a process absent from (1). If damage were proportional to the injected charge, with a fixed yield per electron, the exponent would contribute S/E = 2.4 cm/MV to the field acceleration, because S varies as 1/E; the prefactor of the current, which grows roughly as E², adds about 0.2 cm/MV. The linear law gave 4.2 cm/MV; with the local slope of the cubic landscape, 0.736 of the initial one, bond breaking gives 3.1 cm/MV at the same field. Since p is adjusted to fit the measured slope, the bond-breaking model could reproduce this smaller value too, with a smaller p. A measured slope therefore does not by itself identify the mechanism. Most of the values used here are collected in the numerical output below.

Numbers as computed

```
INPUTS (rough typical values, SiO2)
relative permittivity k: 3.9
dipole change p: 7.0 e*angstrom
zero-field barrier B0: 2.0 eV
temperature: 378 K; kT: 0.03257 eV
field: 10.0 MV/cm; thickness: 8.0 nm
voltage: 8.0 V
TESTS
barrier slope, search: -7.0000 e*angstrom
barrier slope, formula: -7.0000 e*angstrom
static well dipole there: 1.5 e*angstrom
curvature, search: 8.833 eV/(V/angstrom)^2
curvature, formula: 8.833 eV/(V/angstrom)^2
lattice k from dipole sums: 3.90001
lattice local-field factor: 1.96667
circuit dipole per unit added dipole: 1.9614
passage-time slope times kT: 0.9945
EXAMPLE
Lorentz factor (k+2)/3: 1.9667
local field: 19.67 MV/cm
barrier reduction: 1.3767 eV
barrier, linear law: 0.6233 eV
gamma: 4.226 cm/MV
gamma without Lorentz factor: 2.149 cm/MV
lifetime factor per 1 MV/cm: 68.5
field of zero linear barrier: 14.53 MV/cm
NEGLECTED EFFECTS
barrier, cubic landscape: 0.7961 eV
lifetime ratio cubic/linear: 201
local slope, cubic/linear: 0.736
work over kT, y: 42.26
slope factor, random orientation: 0.9763
site share of P/eps0, spacing +10%: 0.2391
local-field factor, spacing +10%: 1.693
local-field factor, empty cavity: 1.330
gamma with cavity factor: 2.857 cm/MV
polarizability shift (1 angstrom^3): 1.34 meV
electron barrier: 3.1 eV; mass: 0.42 m_e
tunnel distance: 3.10 nm; exponent: 24.16
tunnelling current density: 3.65e-03 A/cm2
electrons per nm2 and second: 228.0
```
